\section*{Gas-Phase Acidity from Bond Energy, Hydrogen Ionization and Radical Electron Affinity}

\section{The smallest O--H acid}

Take the OH radical as an acid, leave out the zero-point motion of its nuclei, and pull it apart into two ions:
\begin{equation}
\mathrm{OH}\rightarrow \mathrm{O}^-+\mathrm{H}^+ .
\end{equation}
The same products can be reached in three stages. Breaking the bond into neutral atoms costs $4.522$ eV. Removing the electron from hydrogen costs $13.606$ eV. Attaching that electron to oxygen returns $1.334$ eV. The total is
\begin{equation}
4.522+13.606-1.334=16.794\ \text{eV}.
\label{eq:simple}
\end{equation}
The neutral atoms and the free electron are made in one stage and used up in another, so they leave no trace in the total. The energies are computed, at a level described below.

For a general acid AH three things must be added: the zero-point motion of the nuclei, the heat content at the working temperature, and a rule for which state of the radical A is meant.

\section{The cycle at zero temperature}

All species are isolated molecules in an ideal gas, each in its ground state. At 0 K enthalpy and energy coincide. Let $E_0(X)$ be the energy of $X$ including zero-point motion, and define
\begin{align}
D_0&=E_0(\mathrm A)+E_0(\mathrm H)-E_0(\mathrm{AH}),\label{eq:D}\\
I&=E_0(\mathrm H^+)-E_0(\mathrm H),\label{eq:I}\\
A_e&=E_0(\mathrm A)-E_0(\mathrm A^-).\label{eq:EA}
\end{align}
The zero of energy for a free electron is an electron at rest at infinity. The electron affinity $A_e$ is positive when the anion lies below the radical. Electron attachment therefore has energy change $-A_e$, which is the source of the minus sign in the result. Adding the three stages gives
\begin{align}
D_0+I-A_e
&=E_0(\mathrm A)+E_0(\mathrm H)-E_0(\mathrm{AH})\nonumber\\
&\quad+E_0(\mathrm H^+)-E_0(\mathrm H)
-E_0(\mathrm A)+E_0(\mathrm A^-)\nonumber\\
&=E_0(\mathrm A^-)+E_0(\mathrm H^+)-E_0(\mathrm{AH}).
\end{align}
The last line is the enthalpy of $\mathrm{AH}\rightarrow\mathrm A^-+\mathrm H^+$, so
\begin{equation}
\boxed{\Delta H_{\rm acid}(0)=D_0(\mathrm{A{-}H})+I(\mathrm H)-A_e(\mathrm A).}
\label{eq:main}
\end{equation}

The cancellation of $E_0(\mathrm A)$ requires the same radical state in \eqref{eq:D} and \eqref{eq:EA}. If $D_0$ leads to an excited radical at energy $X$ while $A_e$ starts from the ground state, the sum is too large by $X$. If both refer to the excited state, $D_0$ and $A_e$ each rise by $X$ and the sum is unchanged.

For a polyatomic radical the same rule fixes the geometry. Let $U_{\mathrm A}(R)$ and $U_-(R)$ be the clamped-nucleus energies of radical and anion, with minima at $R_{\mathrm A}$ and $R_-$. The cycle needs the adiabatic difference $U_{\mathrm A}(R_{\mathrm A})-U_-(R_-)$, plus zero-point terms. A vertical attachment energy at $R_{\mathrm A}$ is smaller than this by
\begin{equation}
U_-(R_{\mathrm A})-U_-(R_-)\ge 0,
\end{equation}
so its use makes the acid look too weak. A vertical detachment energy at $R_-$ is larger by $U_{\mathrm A}(R_-)-U_{\mathrm A}(R_{\mathrm A})\ge0$ and makes the acid look too strong.

\section{Acidity as electrostatic work}

Apart from zero-point energy, the left side of \eqref{eq:main} can be found without going through the three stages. AH and $\mathrm A^-$ have the same number of electrons and differ by one proton. Keep the nuclei fixed and give the acidic proton a charge $\lambda e$. At $\lambda=1$ the system is AH; at $\lambda=0$ it is $\mathrm A^-$ in the geometry it had inside AH.

In hartree atomic units, with $Z_k$ the other nuclear charges at distances $R_k$ from the proton site $\mathbf R_{\mathrm H}$, the terms of the Hamiltonian that contain $\lambda$ are
\begin{equation}
\lambda\left(\sum_k\frac{Z_k}{R_k}-\sum_i\frac{1}{|\mathbf r_i-\mathbf R_{\mathrm H}|}\right).
\end{equation}
For a normalized eigenstate $\psi_\lambda$ with energy $E(\lambda)$,
\begin{equation}
\frac{dE}{d\lambda}
=\left\langle\frac{\partial H}{\partial\lambda}\right\rangle_\lambda
+E(\lambda)\frac{d}{d\lambda}\langle\psi_\lambda|\psi_\lambda\rangle ,
\end{equation}
and the second term vanishes because the norm is constant. Integrating from $\lambda=1$ to $\lambda=0$ gives
\begin{equation}
E(\mathrm A^-)-E(\mathrm{AH})
=-\int_0^1\left(\sum_k\frac{Z_k}{R_k}
-\left\langle\sum_i\frac{1}{|\mathbf r_i-\mathbf R_{\mathrm H}|}\right\rangle_\lambda\right)d\lambda .
\label{eq:work}
\end{equation}
This is the work of removing the proton's charge from the potential of the rest of the molecule, while the electrons readjust at each stage. A bare proton has no electronic energy, so for an atomic A only the zero-point energy of AH remains to be subtracted. For a polyatomic A the relaxation of the anion's geometry and the anion's zero-point energy must be added as well.

Equation \eqref{eq:work} also holds in Hartree--Fock theory with a basis that does not change with $\lambda$, provided one solution is followed continuously from AH to the anion. The energy is then stationary in the orbital coefficients and their response drops out of the first derivative. This permits a test on OH. In the double-zeta basis the Hartree--Fock legs are $D=2.9020$ eV and $A_e=-0.5198$ eV, with the anion computed in the basis of the whole molecule. The cycle gives
\begin{equation}
2.9020+13.6057-(-0.5198)=17.0275\ \text{eV}.
\end{equation}
Six-point Gauss--Legendre quadrature of \eqref{eq:work} gives $17.02753$ eV, equal to the three-leg value in every printed digit. With the wrong sign for the affinity the sum would be $15.988$ eV, about $1.04$ eV away. The test covers the signs and the presence of the ionization term. It does not judge $D$ and $A_e$ separately, since the oxygen energy cancels between them.

\section{Finite temperature}

Let $h(X)=H_T(X)-H_0(X)$ be the thermal enthalpy of $X$ per molecule. Then
\begin{align}
\Delta H_{\rm acid}(T)&=\Delta H_{\rm acid}(0)+h(\mathrm A^-)+h(\mathrm H^+)-h(\mathrm{AH}),\\
D_T&=D_0+h(\mathrm A)+h(\mathrm H)-h(\mathrm{AH}).\label{eq:DT}
\end{align}
Use \eqref{eq:main} in the first line and eliminate $h(\mathrm{AH})$ with the second:
\begin{align}
\Delta H_{\rm acid}(T)&=D_T+I-A_e+\delta(T),\label{eq:mainT}\\
\delta(T)&=h(\mathrm A^-)-h(\mathrm A)+h(\mathrm H^+)-h(\mathrm H).
\end{align}
Here $I$ and $A_e$ keep their 0 K values. Translation contributes $\tfrac52kT$ to each $h$ whatever the mass, so it cancels in $\delta$. For an atomic A the thermal population of fine-structure levels remains; rough level spacings for oxygen give $\delta=-0.0017$ eV at 298.15 K. For a polyatomic A, $\delta$ also holds the differences in rotation and vibration between radical and anion.

If $I$ and $A_e$ are themselves tabulated as enthalpies at $T$, each may include the free electron's thermal enthalpy $h(e)$:
\begin{align}
I_T&=I+h(\mathrm H^+)+h(e)-h(\mathrm H),\\
A_{e,T}&=A_e+h(\mathrm A)+h(e)-h(\mathrm A^-).
\end{align}
In $D_T+I_T-A_{e,T}$ the electron term cancels and \eqref{eq:mainT} returns. If one table sets $h(e)=0$ and the other uses a classical gas, the error is $\tfrac52kT=0.064$ eV at 298.15 K.

\subsection{The thermal term for a diatomic acid}

For OH, vibration is frozen at room temperature: its harmonic quantum of $0.469$ eV is about 18 times $kT=0.0257$ eV. With fine structure left out, \eqref{eq:DT} becomes
\begin{equation}
D_T-D_0=2\cdot\tfrac52kT-\left(\tfrac52kT+\bar\varepsilon_{\rm rot}\right)
=\tfrac52kT-\bar\varepsilon_{\rm rot}.
\end{equation}
The classical value $\bar\varepsilon_{\rm rot}=kT$ gives $\tfrac32kT=0.0385$ eV. The level sum gives $0.0416$ eV, and the difference can be derived. OH has one unit of electronic angular momentum about its axis, so its rotational levels start at $N=1$. Measured from the lowest, they are $B[N(N+1)-2]$ with weight $2N+1$. Put $\beta=1/kT$. Let $f(N)=(2N+1)e^{-\beta BN(N+1)}$. For $\beta B\ll1$ the Euler--Maclaurin formula gives the sum of $f$ over $N\ge0$ as $\int_0^\infty f\,dN+\tfrac12f(0)-\tfrac1{12}f'(0)$, up to terms of order $\beta B$. The integral is $1/(\beta B)$, $f(0)=1$ and $f'(0)\simeq2$, so the sum is $1/(\beta B)+\tfrac12-\tfrac16=1/(\beta B)+\tfrac13$. Removing the $N=0$ term leaves
\begin{equation}
Z\simeq\frac1{\beta B}-\frac23 .
\end{equation}
The mean of $BN(N+1)$ is
\begin{equation}
-\frac{d\ln Z}{d\beta}\simeq\frac{1/(\beta^2B)}{1/(\beta B)-2/3}
=\frac{kT}{1-2\beta B/3}\simeq kT+\tfrac23B .
\end{equation}
Subtracting the lowest level, $2B$, gives $\bar\varepsilon_{\rm rot}\simeq kT-\tfrac43B$. With $B=0.00232$ eV the correction $\tfrac43B$ is $0.0031$ eV, which is the difference found.

\subsection{Free energy}

Equilibrium depends on the free energy. For an ideal gas at fixed pressure the chemical potential is $\mu=E_0-kT\ln(CT^{5/2}q)$, with $C$ independent of $T$ and $q$ the internal partition sum. From $G=H-TS$ and $(\partial G/\partial T)_p=-S$,
\begin{equation}
-T^2\frac{d}{dT}\!\left(\frac GT\right)=TS+G=H .
\end{equation}
Applied to $\mu$ this gives $E_0+\tfrac52kT+kT^2\,d\ln q/dT$, which is the enthalpy used above. A numerical derivative of the reaction free energy of OH returns $16.603$ eV, the same as the sum of the legs at 298.15 K.

The free energy itself is $16.346$ eV at 298.15 K and 1 bar. It lies $0.257$ eV below the enthalpy because one particle becomes two. A tabulated gas-phase acidity that is a free energy must be corrected by the entropy term of the acid in question before it is put into \eqref{eq:mainT}.

\section{The oxygen example in numbers}

The legs in \eqref{eq:simple} come from the composite energy
\begin{equation}
E=E_{\rm CCSD(T)}^{\rm DZ}+E_{\rm MP2}^{\rm TZ}-E_{\rm MP2}^{\rm DZ},
\end{equation}
with the oxygen $1s$ core frozen. DZ and TZ denote aug-cc-pVDZ and aug-cc-pVTZ on oxygen and cc-pVDZ and cc-pVTZ on hydrogen. Open shells use unrestricted orbitals. The hydrogen atom is given its energy for a fixed nucleus, $-13.6057$ eV. The composite assumes that the basis change is nearly the same for MP2 and CCSD(T), which was not tested.

An MP2 double-zeta curve gives a bond length of $0.0975$ nm and a zero-point energy of $0.233$ eV. The atoms have no vibration, so this energy is subtracted once:
\begin{align}
D_0&=4.522-0.233\simeq4.29\ \text{eV},\\
\Delta H_{\rm acid}(0)&=16.794-0.233\simeq16.56\ \text{eV}.
\end{align}
At 298.15 K, with $\delta$ neglected,
\begin{equation}
\Delta H_{\rm acid}=4.331+13.606-1.334\simeq16.60\ \text{eV}\quad(1602\ \text{kJ/mol}).
\end{equation}

\subsection{What correlation does to each leg}

\begin{center}
\begin{tabular}{lrrr}
Clamped nuclei, eV & $D$ & $A_e$ & Acid \\
\hline
Hartree--Fock, TZ & 2.950 & $-0.565$ & 17.120\\
Composite & 4.522 & 1.334 & 16.794\\
Change & 1.573 & 1.899 & $-0.326$
\end{tabular}
\end{center}
Hartree--Fock places $\mathrm O^-$ above the neutral atom, so it gets the sign of the affinity wrong, yet its acid energy is off by $0.326$ eV relative to the composite. Let $c(X)$ be the change in the energy of $X$ on going from Hartree--Fock to the composite. Then
\begin{align}
\Delta D&=c(\mathrm O)-c(\mathrm{OH}),\qquad
\Delta A_e=c(\mathrm O)-c(\mathrm O^-),\\
\Delta D-\Delta A_e&=c(\mathrm O^-)-c(\mathrm{OH}).
\end{align}
The term $c(\mathrm O)$ belongs to an atom with one electron fewer, and it cancels. What remains compares two nine-electron systems. A good acidity is therefore no evidence that the bond energy and affinity behind it are good. It also follows that legs from different levels of theory should not be mixed: the Hartree--Fock $D$ with the composite $A_e$ would give $2.950+13.606-1.334=15.222$ eV, which is $1.57$ eV below the composite result.

\subsection{How far the digits can be trusted}

Going from double to triple zeta at the MP2 level raises $D$ by $0.237$ eV, $A_e$ by $0.147$ eV and the acid energy by $0.090$ eV. CCSD(T) and MP2 acid energies differ by $0.072$ eV in the smaller basis. These figures set a scale of about $0.1$ eV for the uncertainty of the acidity; they are not a bound. Measured values are roughly $4.4$ eV for the bond at 0 K and $1.5$ eV for the affinity. The computed $D_0=4.29$ eV and $A_e=1.33$ eV are both low, and their errors partly cancel.

Smaller effects are left out. Omitting the lowest rotational energy of OH, a few thousandths of an electronvolt, makes the acid enthalpy too large by that amount. Fine structure shifts the 0 K value by roughly $0.001$ eV if the mixing of the OH doublet levels by rotation is ignored; with that mixing the shift is smaller still. Its thermal population in OH, a doublet split by roughly $0.02$ eV, would lower the room-temperature value by less than half that splitting. The finite proton mass raises the energy of the hydrogen atom by $0.0074$ eV; this raises $D$ and lowers $I$ equally and so cancels. The corresponding corrections to OH and $\mathrm O^-$ were not computed.

\section{Comparing acids}

Hydrogen ionization is common to all acids. For two acids, with $\delta$ neglected,
\begin{equation}
\Delta H_2-\Delta H_1=(D_2-D_1)-(A_{e,2}-A_{e,1}).
\end{equation}
A weaker bond and a higher radical electron affinity both strengthen the acid, electronvolt for electronvolt. A change that raises both by the same amount leaves the acidity where it was.

Assume, for illustration, a gas-phase acid enthalpy of $13.0$ eV for a strong photoacid. If its O--H bond energy is held at the OH value, its radical needs
\begin{equation}
A_e=4.331+13.606-13.0\simeq4.9\ \text{eV},
\end{equation}
which is $3.6$ eV more than oxygen. In this comparison the whole gain in acid strength comes from the stability of the anion relative to its radical. A real acid with a different bond energy shifts the required affinity by the same amount.

In the limit $D_T\to0$ the acid enthalpy tends to $I-A_e$, the cost of moving an electron from a hydrogen atom to a distant A. Free ions would form without cost in enthalpy if $A_e$ exceeded $D_T+I$, which is $17.9$ eV for the bond used here. The isolated acid is thus far from ionizing, even at $13$ eV.

\section{From the gas to a resist film}

In a film the proton is not free: it binds to a base, and the medium polarizes around both ions. The field energy outside an ion of radius $a$ in a medium of relative permittivity $\epsilon$ is
\begin{equation}
\int_a^\infty\frac{\epsilon\epsilon_0}{2}
\left(\frac{e}{4\pi\epsilon_0\epsilon r^2}\right)^2 4\pi r^2\,dr
=\frac{e^2}{8\pi\epsilon_0\epsilon a}.
\end{equation}
Moving the ion from vacuum into the film therefore releases the Born energy
\begin{equation}
W=\frac{e^2}{8\pi\epsilon_0a}\left(1-\frac1\epsilon\right).
\end{equation}
Two such ions in contact also attract with energy $P=e^2/(4\pi\epsilon_0\epsilon\,2a)$. Rough inputs $\epsilon=3.0$ and $a=0.18$ nm give $W=2.67$ eV and $P=1.33$ eV. Let water be the base. Its computed proton binding is $7.34$ eV (MP2, fixed geometries, no zero-point energy). For OH the cost of forming the ion pair is then
\begin{equation}
16.60-7.34-2(2.67)-1.33\simeq2.6\ \text{eV}.
\end{equation}

A photoacid anion is larger than $\mathrm O^-$. With a rough anion radius of $0.30$ nm and the cation unchanged, the anion's Born energy scales to $2.67\times0.18/0.30=1.60$ eV and the attraction to $1.33\times0.36/0.48=1.00$ eV. For the $13.0$ eV acid this gives
\begin{equation}
13.0-7.34-2.67-1.60-1.00\simeq0.4\ \text{eV}.
\end{equation}
The film terms total about $12.6$ eV, so the assumption of isolated ions fails badly in a real resist. The remainder is too uncertain to fix its sign. For two equal ions the polarization and pair terms sum to $6.67$ eV and scale as $1/a$, so a radius larger by 10\% removes $0.6$ eV of stabilization. The Born and pair terms are free energies, added here to gas-phase enthalpies without an entropy correction. The solvation of the neutral molecules, hydrogen bonds and the zero-point energy of the bound proton are also missing, and a polymer group or amine quencher binds the proton differently from water. By contrast, heating from room temperature to a bake near 370 K raises the gas-phase acid enthalpy of OH by only about $0.01$ eV and lowers the corresponding free energy by about $0.06$ eV.

Equation \eqref{eq:mainT} can thus help to rank the intrinsic strength of photoacids when bond energies and adiabatic affinities come from one consistent source. The ranking can be expected to carry over to a film if the base is the same and both the neutral acids and their anions interact with their surroundings in similar ways, or if the gas-phase gap between the acids is larger than the differences in these interactions. It gives neither the degree of dissociation in the film nor the rate at which protons move. The remaining computed values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
OH -> O- + H+; composite: CCSD(T)/DZ + MP2 (TZ - DZ)
Temperature: 298.15 K; kT: 0.0257 eV
OH bond length (MP2, double-zeta): 0.09747 nm
Harmonic quantum of OH (MP2): 0.4687 eV
Zero-point energy of OH (MP2): 0.2327 eV
Anharmonic part of zero-point energy: -0.0017 eV
Rotational constant of OH: 0.00232 eV
D without zero-point energy: 4.522 eV
D at 0 K: 4.290 eV
IE of H, infinite proton mass: 13.6057 eV
EA of O: 1.334 eV
Acid energy without zero-point energy: 16.794 eV
Acid enthalpy at 0 K: 16.562 eV
Thermal increase to 298.15 K: 0.0416 eV
Classical 3kT/2: 0.0385 eV
D at 298.15 K: 4.331 eV
Acid enthalpy at 298.15 K: 16.603 eV
Same, converted: 1602 kJ/mol
Gibbs-Helmholtz enthalpy: 16.603 eV
Acid free energy, 298.15 K, 1 bar: 16.346 eV
Free energy minus enthalpy: -0.257 eV
Hartree-Fock (TZ) D, no zero-point energy: 2.950 eV
Hartree-Fock (TZ) EA: -0.565 eV
Hartree-Fock (TZ) acid energy: 17.120 eV
Correlation change in D: 1.573 eV
Correlation change in EA: 1.899 eV
Correlation change in acid energy: -0.326 eV
Charge-switching test: Hartree-Fock, double-zeta
Test D: 2.9020 eV; test EA: -0.5198 eV
Three-leg acid energy: 17.02753 eV
Electrostatic work: 17.02753 eV
MP2 basis change in D, DZ to TZ: 0.237 eV
MP2 basis change in EA, DZ to TZ: 0.147 eV
MP2 basis change in acid energy: 0.090 eV
CCSD(T) minus MP2 acid energy, DZ: 0.072 eV
Finite-proton-mass scale in IE: 0.0074 eV
Fine-structure shift at 0 K (rough): 0.0012 eV
Thermal delta, fine structure (rough): -0.0017 eV
Electron-convention mismatch 5kT/2: 0.0642 eV
Strong-photoacid enthalpy, rough input: 13.0 eV
EA needed at the same D: 4.94 eV
Film permittivity, rough input: 3.0
Ion radius, rough input: 0.18 nm
Proton binding to water, MP2, no ZPE: 7.34 eV
Born stabilization per ion: 2.67 eV
Ion-pair attraction at contact: 1.33 eV
Rough cost left in film for OH: 2.6 eV
\end{verbatim}
